# Impact ionization with one donor level gives no S-shaped characteristic

## Definitions and conventions

A semiconductor contains $N_D$ donors per unit volume, each with one bound level, and $N_A$ acceptors, with $0<N_A<N_D$. The acceptors are filled by electrons from donors; this is compensation. Let $n$ be the density of free electrons and

$$M=N_D-N_A$$

the density of electrons left for the donors and the band to share. Local neutrality requires the positive donors to balance the free electrons and the charged acceptors. The ionized donor density is therefore $N_A+n$, and the neutral donor density is

$$N_D-(N_A+n)=M-n .$$

Physical densities obey $0\le n\le M$.

Three processes change $n$. Thermal generation frees an electron from a neutral donor at rate $X_T$. Impact ionization, in which a free electron knocks out a bound one, has coefficient $X_I$ and is linear in $n$ for a given number of neutral donors. Capture by an ionized donor has coefficient $T$. Hence

$$\frac{dn}{dt}=f(n)=X_T(M-n)+X_I\,n(M-n)-T\,n(N_A+n).\tag{1}$$

Here $X_T>0$, $T>0$ and $X_I\ge0$. Each may depend on the local field $E$, but not on $n$. The current density is $j=e\,n\,\mu(E)\,E$, with $e$ the elementary charge and $\mu$ the mobility.

A characteristic $j(E)$ is S-shaped if some interval of fields has several steady current densities at each field. The fields here are local; a voltage measured across contacts and series resistors is a different quantity. Laboratory units are used, since Hartree units are unnatural for fields of a few V/cm.

The claim to be tested is this: impact ionization multiplies carriers, more carriers ionize more donors, and this positive feedback must bend the characteristic into an S.

## A counter-example

Take rough values in the regime of high-purity n-type GaAs at 4.2 K: $N_D=2\times10^{14}$ and $N_A=10^{14}\ \mathrm{cm^{-3}}$, so $M=10^{14}\ \mathrm{cm^{-3}}$. Let $T=10^{-6}\ \mathrm{cm^3/s}$, $\mu=5\times10^4\ \mathrm{cm^2/Vs}$, and

$$X_I(E)=X_0e^{-E_0/E},\qquad X_0=5\times10^{-6}\ \mathrm{cm^3/s},\quad E_0=8\ \mathrm{V/cm}.$$

In this example $T$, $\mu$ and $X_T$ are held fixed as the field changes.

**Thermal rate.** $X_T$ follows from equilibrium, where $X_I=0$ and (1) gives $n(N_A+n)/(M-n)=X_T/T$. Let $\eta$ be the Fermi level measured from the band edge in units of $kT_L$, with $T_L$ the lattice temperature. A nondegenerate band has $n=N_ce^{\eta}$. A donor of binding energy $E_d$ with two spin states has a ratio of neutral to ionized probability $2e^{\eta+E_d/kT_L}$. Multiplying $n$ by the inverse ratio cancels $\eta$:

$$\frac{n(N_A+n)}{M-n}=\frac{N_c}{2}e^{-E_d/kT_L}\quad\Rightarrow\quad X_T=\frac{T N_c}{2}e^{-E_d/kT_L}.$$

A hydrogenic donor with mass $0.067\,m_e$ and relative permittivity 12.9 has $E_d=5.48$ meV. With $kT_L=0.362$ meV and $N_c=7.21\times10^{14}\ \mathrm{cm^{-3}}$ this gives $X_T=96.3\ \mathrm{s^{-1}}$. The zero-field density from the kinetic balance and that from solving the neutrality condition with Fermi occupation of the donors are both $9.63\times10^7\ \mathrm{cm^{-3}}$.

**Steady density.** Expanding (1) and collecting powers of $n$,

$$f(n)=-a n^2+b n+c,$$
$$a=X_I+T,\qquad b=X_IM-X_T-TN_A,\qquad c=X_TM.\tag{2}$$

The roots of $f=0$ are $[b\pm\sqrt{b^2+4ac}]/(2a)$. Since $ac>0$, the square root exceeds $|b|$, so one root is positive and the other negative. The positive one is

$$n^*=\frac{b+\lambda}{2a},\qquad \lambda=\sqrt{b^2+4ac}.\tag{3}$$

The sign of $b$ separates two regimes. If $b<0$ and $b^2\gg4ac$, multiply numerator and denominator of (3) by $\lambda-b$. The numerator becomes $\lambda^2-b^2=4ac$, so

$$n^*=\frac{2c}{\lambda-b}\approx\frac{c}{|b|}.$$

The population then depends on thermal generation, because impact ionization offsets only part of the capture and cannot sustain the carriers by itself. It can still cause most of the ionization events: about 85% of them at 4.5 V/cm in this example. If $b>0$ and $b^2\gg4ac$, then $\lambda\approx b$ and $n^*\approx b/a$: ionization sustains the population by itself. Two effects limit it: fewer neutral donors remain to be ionized, and more ionized donors can capture.

The threshold $b=0$ lies where $X_IM=TN_A+X_T$. Since $X_T$ is tiny beside $TN_A=10^8\ \mathrm{s^{-1}}$, this means $X_I\approx10^{-6}\ \mathrm{cm^3/s}$, or

$$E_{th}\approx\frac{E_0}{\ln(X_0M/TN_A)}=\frac{8}{\ln5}=4.97\ \mathrm{V/cm}.$$

The arithmetic at three fields shows the change of regime. In all three, $c=96.3\times10^{14}=9.63\times10^{15}\ \mathrm{cm^{-3}s^{-1}}$.

- At 4.5 V/cm, $X_I=8.451\times10^{-7}\ \mathrm{cm^3/s}$ and $b=-1.549\times10^7\ \mathrm{s^{-1}}$. Then $n^*\approx c/|b|=6.2\times10^8\ \mathrm{cm^{-3}}$.
- At threshold, $a=2\times10^{-6}\ \mathrm{cm^3/s}$ and $n^*=\sqrt{c/a}=6.9\times10^{10}\ \mathrm{cm^{-3}}$.
- At 5.5 V/cm, $X_I=1.168\times10^{-6}\ \mathrm{cm^3/s}$ gives $b\approx1.68\times10^7\ \mathrm{s^{-1}}$ and $a\approx2.17\times10^{-6}\ \mathrm{cm^3/s}$. Then $n^*\approx b/a=7.7\times10^{12}\ \mathrm{cm^{-3}}$.

| $E$ (V/cm) | $n^*$ (cm⁻³) | $j$ (A/cm²) | $1/\lambda$ (s) |
|---|---|---|---|
| 3.00 | $1.48\times10^8$ | $3.5\times10^{-6}$ | $1.5\times10^{-8}$ |
| 4.50 | $6.2\times10^8$ | $2.2\times10^{-5}$ | $6.5\times10^{-8}$ |
| 4.97 | $6.9\times10^{10}$ | $2.8\times10^{-3}$ | $3.6\times10^{-6}$ |
| 5.50 | $7.7\times10^{12}$ | $0.34$ | $6.0\times10^{-8}$ |
| 8.00 | $3.0\times10^{13}$ | $1.9$ | $1.2\times10^{-8}$ |

Between 4.5 and 5.5 V/cm the current density grows about 15,000-fold. Impact ionization is strong and the feedback is real, yet each field has one steady density. The claim is false.

## Why the curve can pass for an S

Differentiate $f(n^*,X_I)=0$ with respect to $X_I$. Equation (2) gives $f'(n^*)=-2an^*+b=-\lambda$, by (3), and (1) gives $\partial f/\partial X_I=n(M-n)$. Therefore

$$-\lambda\frac{dn^*}{dX_I}+n^*(M-n^*)=0\quad\Rightarrow\quad\frac{dn^*}{dX_I}=\frac{n^*(M-n^*)}{\lambda}>0.\tag{4}$$

With $dX_I/dE=X_IE_0/E^2$, the logarithmic slope is

$$\frac{d\ln n^*}{d\ln E}=\frac{(M-n^*)X_I}{\lambda}\,\frac{E_0}{E}.$$

At threshold $\lambda=2\sqrt{ac}=2.8\times10^5\ \mathrm{s^{-1}}$, while $MX_I=10^8\ \mathrm{s^{-1}}$ and $E_0/E=\ln5=1.61$. The slope is about 580: a rise of the field by 0.1% raises the density by more than half. With a logarithmic current axis this looks like a vertical jump, but the slope is finite and there is no backward branch. As $X_T\to0$, $\lambda$ at threshold vanishes and the slope diverges.

The same $\lambda$ sets the response time. A small deviation $\delta=n-n^*$ obeys $d\delta/dt=f'(n^*)\delta=-\lambda\delta$. Relaxation takes 3.6 µs at threshold, against 0.06 µs at 5.5 V/cm.

A moving field therefore produces a loop. If $E$ rises at rate $r$, the steady density moves at rate $r\,dn^*/dE$, and

$$\frac{d\delta}{dt}=-\lambda\delta-r\frac{dn^*}{dE}.$$

For a slow ramp $\delta$ settles at $-(r/\lambda)\,dn^*/dE$. The density equals the steady one at a field lower by $r/\lambda$. On the way down the sign reverses, so the loop has width

$$\Delta E\approx\frac{2r}{\lambda},\tag{5}$$

provided $\lambda$ hardly changes during the lag. Measure the width at $n=10^{12}\ \mathrm{cm^{-3}}$. There $f=0$ gives $b=an-c/n$, so $\lambda=2an-b=an+c/n\approx2.0\times10^6\ \mathrm{s^{-1}}$.

For $r=10^3$ V/cm per second, (5) predicts 0.0010 V/cm; integration of (1) with ramps between 4 and 7 V/cm gives 0.00099. At $10^4$ the prediction is 0.010 and the integration gives 0.0107. At $10^6$ the loop is 0.74 V/cm wide, and (5), which would give about 1, no longer applies because $\lambda$ changes greatly during the lag. A loop in a fast sweep is thus no proof of two steady states. In this model it closes as the sweep slows.

## The general statement and its proof

**Statement.** Let $M>0$, $N_A\ge0$, $X_T>0$, $T>0$ and $X_I\ge0$, with coefficients and mobility that are single-valued functions of $E$ and independent of $n$. Then (1) has exactly one positive steady density at each field. It lies below $M$, and at fixed field every initial density in $[0,M]$ evolves towards it. The local characteristic is single-valued in $E$ and cannot be S-shaped.

**Existence.** At the ends of the physical range,

$$f(0)=X_TM>0,\qquad f(M)=-TM(N_A+M)=-TMN_D<0 .$$

Since $f$ is continuous, it vanishes somewhere between.

**Uniqueness.** For $n>0$, steady states are the zeros of the net growth rate per carrier,

$$g(n)=\frac{f(n)}{n}=\frac{X_TM}{n}-X_T+X_I(M-n)-T(N_A+n).\tag{6}$$

Its derivative is

$$g'(n)=-\frac{X_TM}{n^2}-X_I-T<0 .\tag{7}$$

A strictly falling function has at most one zero. With existence, there is exactly one.

**Attraction.** Because $g$ falls through zero at $n^*$, $f=ng$ is positive for $0<n<n^*$ and negative for $n>n^*$; also $f(0)>0$. The density rises from below and falls from above, and there is no other steady state at which it could stop. $\square$

The three terms of (7) have separate meanings. Thermal generation is shared among more carriers as $n$ grows. Each new carrier removes a neutral donor that could have been ionized. It also leaves behind an ionized donor that can capture. The feedback is real in that the total rate of impact ionization, $X_In(M-n)$, grows with $n$ while $n<M/2$, but multiplicity needs the growth rate *per carrier* to rise with $n$, and here it falls.

The argument allows any single-valued field dependence of the coefficients and the mobility. If $X_I$ rises with $E$ while $X_T$, $T$ and $\mu$ stay fixed, (4) shows that $j$ rises with $E$. If $\mu$ falls fast enough, $j$ may decrease over some range of fields. If it rises again at higher fields, the curve is N-shaped. In either case there is still one current at each field.

Three-body capture, in which a second free electron takes up the energy, adds $-Cn^2(N_A+n)$ to $f$ with $C>0$. It adds $-Cn(N_A+n)$ to $g$, which also falls with $n$. The value $f(0)$ is unchanged and $f(M)$ becomes more negative, so the result survives although the equation is now cubic.

**The limit without thermal generation.** If $X_T=0$, then $f=n(b-an)$ with $b=X_IM-TN_A$, and $n=0$ is itself steady. For $b\le0$ there is no positive steady density, so the condition $X_T>0$ is needed. For $b>0$ there is one, $b/a$. A small density then grows at rate $b$, so the empty state is unstable. Even in this limit two stable states do not coexist.

**Filaments.** Consider a steady current along $z$ in a sample uniform along $z$. A static field has no curl, so $\partial E_z/\partial x=\partial E_x/\partial z=0$, and likewise for $y$: $E_z$ is the same inside and outside a filament. Suppose both regions are broad enough for transverse fields, gradients and transverse currents to vanish in their interiors. Each interior then satisfies $f(n)=0$ at the same field. With equal coefficients, (1) supplies one density, not the two that a filament and its surroundings require.

## What can produce an S

Suppose $X_I$ depends on $n$ as well as on $E$. Differentiating (6) now gives an extra term $(M-n)\,\partial X_I/\partial n$. Several steady states require $g$ to rise somewhere, hence at some $n$

$$(M-n)\frac{\partial X_I}{\partial n}>\frac{X_TM}{n^2}+X_I+T .$$

This is necessary, not sufficient. An excited donor level can supply such a dependence.

Let $n_1$ and $n_2$ be the densities of donors with the electron in the ground and the excited level, so that $n_1+n_2=M-n$. Capture leads into the excited level, which relaxes at rate $T_r$. Thermal excitation has rate $X_{up}$, and thermal ionization of the excited level has rate $X_S$. The impact coefficients are $X_1$ and $X_2$:

$$\frac{dn}{dt}=X_Sn_2+X_1nn_1+X_2nn_2-Tn(N_A+n),$$
$$\frac{dn_1}{dt}=T_rn_2-X_{up}n_1-X_1nn_1 .$$

In a steady state the second line gives $n_2/n_1=(X_{up}+X_1n)/T_r$. With the sum $n_1+n_2=M-n$,

$$n_1=\frac{(M-n)T_r}{D},\quad n_2=\frac{(M-n)(X_{up}+X_1n)}{D},\quad D=T_r+X_{up}+X_1n .$$

Inserting these in the first line and dividing by $n$ gives the steady condition

$$(M-n)K(n)=T(N_A+n),\tag{8}$$
$$K(n)=\frac{(X_S+X_2n)(X_{up}+X_1n)+X_1T_rn}{n\,D}.$$

When $X_{up}$ and $X_S$ are negligible, $K=X_1(T_r+X_2n)/(T_r+X_1n)$. It rises from $X_1$ towards $X_2$ if $X_2>X_1$. More carriers keep a larger share of the neutral donors excited, and excited donors are easier to ionize. In the example below $X_S$ is comparable to $T_r$. At the fields where that example has three solutions, $K$ first falls with $n$, because of its thermal part, and then rises from about $X_1(1+X_S/T_r)$ towards $X_2$.

If $X_2=0$, dividing the numerator by $n$ gives

$$K=\frac{X_SX_{up}/n+X_1(X_S+T_r)}{T_r+X_{up}+X_1n},$$

whose numerator falls and whose denominator does not. The left side of (8) then falls while the right side rises, and uniqueness returns. In this two-level model, impact ionization of the excited level is therefore necessary for the S.

For numbers, keep $X_1=X_I$ and the earlier parameters, and take $X_2=2\times10^{-5}e^{-2/E}\ \mathrm{cm^3/s}$ ($E$ in V/cm) and $T_r=3\times10^6\ \mathrm{s^{-1}}$. The excited level is hydrogenic, with eight states at binding energy $E_d/4$. Equilibrium then fixes $X_S=(TN_c/8)e^{-E_d/4kT_L}\approx2.0\times10^6\ \mathrm{s^{-1}}$ and $X_{up}=4T_re^{-3E_d/4kT_L}$.

Condition (8) has three solutions between 1.68 and 3.71 V/cm, and one at the other fields examined between 0.5 and 10 V/cm. At 2.69 V/cm they are $1.7\times10^8$, $8.1\times10^{11}$ and $7.9\times10^{13}\ \mathrm{cm^{-3}}$. Integration of the full rate equations from $n=10^6\ \mathrm{cm^{-3}}$ and from $n=M/2$ ends on the lowest and the highest, respectively. At fixed mobility their currents differ by a factor of nearly half a million. The one-level model at this field has the single density $1.3\times10^8\ \mathrm{cm^{-3}}$.

The middle solution can be estimated by hand. For $n\ll M$ and negligible $X_{up}$, (8) reads $X_1(T_r+X_S+X_2n)=T(T_r+X_1n)$, because $N_A=M$ here. Solving for $n$,

$$n=\frac{TT_r-X_1(T_r+X_S)}{X_1(X_2-T)} .$$

With $X_1=2.6\times10^{-7}$ and $X_2=9.5\times10^{-6}\ \mathrm{cm^3/s}$ this is about $8\times10^{11}\ \mathrm{cm^{-3}}$, as found.

Fast relaxation leads back to one level. Let $T_r\to\infty$ at fixed ratio $\rho=X_{up}/T_r$, which equilibrium makes very small here. Then

$$K\to\frac{1}{1+\rho}\left(\frac{\rho X_S}{n}+X_1+\rho X_2\right),$$

and $\rho X_S=(TN_c/2)e^{-E_d/kT_L}=X_T$. The term $X_T/n$ must be kept, because it dominates at small $n$. Where $\rho\ll1$ and $\rho X_2$ is negligible beside $X_1+X_T/n$, (8) becomes the steady form of (1).

## The model beside real GaAs

High-purity n-type GaAs at liquid-helium temperature shows impurity breakdown at fields of a few V/cm, and S-shaped characteristics with current filaments are known there. The rough values of $X_0$ and $E_0$ were chosen to put the threshold of the one-level model in this range, so its size is no test of the model. The shape is wrong whatever their values, so the model omits something essential to the real characteristic. The excited level is one candidate, and with the rough rates above it is sufficient within the model. These rates are round choices, and the computed window is not a prediction for a given sample. Both models also treat the donors as isolated and unscreened, which is a poor description at high density. At 4.2 K the Debye length of the free electrons is about 93 nm at $3\times10^{13}\ \mathrm{cm^{-3}}$ and 57 nm at $7.9\times10^{13}\ \mathrm{cm^{-3}}$, only five to six donor radii. In a screened Coulomb potential of the latter range the excited level keeps only about 0.1 to 0.2 meV of its 1.37 meV binding, and the ground level loses more than 1 meV; warmer electrons screen less. The Coulomb energy at the mean donor spacing, about 0.65 meV, also exceeds $kT_L$. In a real sample the rates therefore depend on $n$ on the upper branch, and screening is a further candidate for what the one-level model omits.

Among the further corrections to the one-level model estimated here, electron heating moves the threshold most. With a rough energy relaxation time of 1 ns, the electron temperature at 4.97 V/cm would be about 14 K. If capture weakens as the $-3/2$ power of that temperature, the threshold falls to about 3.1 V/cm, or 37% below the original. For an isolated donor, a field of 4.97 V/cm would also lower the barrier by up to 0.47 meV and raise $X_T$ by a factor of at most about 3.7. The top of that barrier would lie about 0.47 µm from the donor, beyond the mean donor spacing of 0.17 µm, so neighbouring charges can change this estimate considerably. Both are functions of the field alone in this treatment, so one steady density remains. The temperature estimate, however, leaves out the energy spent on impact ionization, $X_I(M-n)E_d$ per electron and unit time. At 4.97 V/cm this is $10^8\ \mathrm{s^{-1}}\times5.48$ meV, about 44% of the power $e\mu E^2$ taken from the field. Including it would lower the temperature to about 10 K and shrink the shift of the threshold. This loss falls as neutral donors are used up, so it makes the temperature depend on $n$, as collisions among electrons also can. The proof does not cover that case.

The mobility was held fixed in these estimates. This limits them seriously. Where ionized impurities dominate the scattering, the mobility rises with electron temperature, and a higher mobility in turn heats the electrons more. If it rose as the $3/2$ power of that temperature while the energy relaxation time stayed at 1 ns, the energy balance would have no steady solution above about 2 V/cm. Other scattering or faster energy loss would then have to limit the heating. Somewhat below that field the balance already has two solutions, since $(x-1)/x^{3/2}$, with $x$ the ratio of electron to lattice temperature, peaks at $x=3$. A loss that sets in only at higher temperature, such as optical-phonon emission, can add a third. The coefficients and the mobility are then multivalued in $E$, and an S can arise with no dependence on $n$; the proof assumes this away. The values 14 K and 3.1 V/cm are therefore illustrations for fixed mobility, not estimates for a real sample.

The following corrections are small here. At 8 V/cm, $n/N_c=0.04$, so degeneracy is weak, and tunnelling out of an isolated donor in the applied field is negligible. Joule heating of a 10 µm film on a 400 µm substrate, with a rough thermal conductivity of 1 W/(cm K), gives a temperature drop of 0.6 mK across the substrate and changes $X_T$ by 0.2%. This leaves out the thermal resistance of the boundary to the helium, which can be the larger part: a rough boundary conductance of 0.3 W/(cm² K) would add about 0.05 K and raise $X_T$ by about 20%. The density at 8 V/cm would still hardly change, because impact ionization sustains it. Stronger heating could matter, because it makes $X_T$ depend on $jE$ and hence on $n$.

The same reasoning applies to a trap level in a memory layer if neutrality and the rates in (1) describe it. A larger $X_I(E)$ alone will then not supply an S-shaped characteristic. If one is observed in a sweep slow enough to exclude the lag described above, something outside (1) is at work, for example coefficients that depend on carrier density, another level, heating, space charge, injection of a second kind of carrier or a structural change in the layer. The model does not tell which. The computed values are collected in the numerical output below.

## Values computed for the example and the checks

```
donors, acceptors: 2.0e+14, 1.0e+14 cm^-3; M = 1.0e+14 cm^-3
temperature 4.2 K, kT = 0.362 meV, mobility 50000 cm2/Vs
mass 0.067 m_e, relative permittivity 12.9
donor binding 5.48 meV, donor radius 10.19 nm
band density Nc = 7.209e+14 cm^-3
capture T = 1.0e-06 cm3/s, thermal generation XT = 96.3 1/s
ionization X0 = 5.0e-06 cm3/s, E0 = 8.0 V/cm
random coefficient sets with exactly one state: 3000
zero-field n: kinetics 9.6300e+07, Fermi statistics 9.6300e+07 cm^-3
threshold field (b = 0): 4.9707 V/cm
field V/cm | XI cm3/s | n cm^-3 | j A/cm2 | dln n/dln E | 1/lambda s
3.000 | 3.474e-07 | 1.476e+08 | 3.546e-06 | 1.42 | 1.53e-08
4.500 | 8.451e-07 | 6.215e+08 | 2.240e-05 | 9.70 | 6.45e-08
4.971 | 1.000e-06 | 6.939e+10 | 2.763e-03 | 579.45 | 3.60e-06
5.500 | 1.168e-06 | 7.730e+12 | 3.406e-01 | 9.35 | 5.97e-08
8.000 | 1.839e-06 | 2.956e+13 | 1.895e+00 | 1.54 | 1.19e-08
ramp 1e+06 V/cm/s: loop width at n = 1e+12 cm^-3: 0.73856 V/cm
ramp 1e+04 V/cm/s: loop width at n = 1e+12 cm^-3: 0.01074 V/cm
ramp 1e+03 V/cm/s: loop width at n = 1e+12 cm^-3: 0.00099 V/cm
excited level: X0 2.0e-05 cm3/s, E0 2.0 V/cm, relaxation 3.0e+06 1/s
two-level model, three states from 1.677 to 3.706 V/cm
its states at 2.691 V/cm: 1.693e+08, 8.074e+11, 7.857e+13 cm^-3
time integration from low, high start: 1.693e+08, 7.857e+13 cm^-3
one-level state at the same field: 1.294e+08 cm^-3
states without excited-level impact ionization, all fields: 1
barrier lowering at threshold 0.471 meV, XT factor up to 3.68
energy relaxation time (rough) 1.0 ns
electron temperature at cold threshold 13.8 K
threshold with weakened capture 3.116 V/cm, capture factor there 0.384
log10 of donor tunnelling rate in 1/s at 8 V/cm: -372
degeneracy n/Nc at 8 V/cm: 0.0410
donor overlap ND^(1/3) * radius: 0.0596
film 10 um, substrate 400 um, kappa 1.0 W/cm/K (rough)
Joule power at 8 V/cm 15.16 W/cm3, substrate temperature drop 6.1e-04 K
relative XT change from that drop: 2.2e-03
```
